# Torsional phonons of a cylindrical wire and the dilatational deformation potential: a program that tests the result

```python
# Result under test: in a free isotropic circular wire the lowest torsional
# phonon has omega = c_t*q, c_t = sqrt(mu/rho), and zero dilatation div(u), so
# a potential D*div(u) cannot couple it to electrons.
# Symbols: lam, mu Lame constants (GPa); rho density (g/cm3); R radius (nm);
# q wavenumber (1/nm); omega (rad/ps); u displacement; D, Xi_u potentials (eV).
# In these units sqrt(GPa/(g/cm3)) = km/s = nm*rad/ps.
# Independent road: Ritz modes of the full three-component elastic energy.
import numpy as np
import sympy as sp
from numpy.polynomial import legendre as leg
from scipy.linalg import eigh
from scipy.special import jv, jn_zeros
from scipy.constants import hbar, e, k as kB, m_e

# Round inputs, roughly in the regime of a silicon nanowire
lam, mu, rho = 55.0, 65.0, 2.3
R, L, wavelength, T = 5.0, 100.0, 25.0, 300.0
D, Xi_u, mass = 9.0, 9.0, 0.3
mass_light, mass_heavy = 0.2, 0.9
C11, C12, C44 = 166.0, 64.0, 80.0
coat, lam_ox, mu_ox, rho_ox = 1.0, 15.0, 30.0, 2.2
period = 0.4
q = 2*np.pi/wavelength
c_t = np.sqrt(mu/rho)
NR, NT = 16, 48


def ring(r0, r1):
    """Quadrature points and weights on a disk or ring."""
    g, wg = leg.leggauss(NR)
    r = r0 + (r1 - r0)*(g + 1)/2
    wr = wg*(r1 - r0)/2*r*2*np.pi/NT
    t = (np.arange(NT) + 0.5)*2*np.pi/NT
    return (np.outer(r, np.cos(t)).ravel(), np.outer(r, np.sin(t)).ravel(),
            np.repeat(wr, NT))


def square(h):
    g, wg = leg.leggauss(NR)
    x, y = np.meshgrid(h*g, h*g, indexing="ij")
    return x.ravel(), y.ravel(), np.outer(wg, wg).ravel()*h*h


def cubic(c11, c12, c44, axes=np.eye(3)):
    """Stiffness tensor; rows of axes are wire axes in crystal coordinates."""
    d = np.eye(3)
    C = c12*np.einsum("ij,kl->ijkl", d, d)
    C += c44*(np.einsum("ik,jl->ijkl", d, d) + np.einsum("il,jk->ijkl", d, d))
    return C + (c11 - c12 - 2*c44)*np.einsum(
        "is,js,ks,ls->ijkl", axes, axes, axes, axes)


def basis(x, y, scale, qz, degree):
    one = np.eye(degree + 1)
    px, py = leg.legval(x/scale, one), leg.legval(y/scale, one)
    dx = leg.legval(x/scale, leg.legder(one))/scale
    dy = leg.legval(y/scale, leg.legder(one))/scale
    pairs = [(m, n) for m in range(degree + 1) for n in range(degree + 1 - m)]
    m, n = np.array(pairs).T
    value = px[m]*py[n]
    return value, np.array([dx[m]*py[n], px[m]*dy[n], 1j*qz*value])


def ritz(regions, qz, scale, degree=9):
    """Free-surface modes: frequencies, displacements, gradients d_j u_i."""
    K, M, values, gradients = 0, 0, [], []
    for (x, y, w), C, density in regions:
        v, G = basis(x, y, scale, qz, degree)
        nb = len(v)
        flat = G.reshape(3*nb, -1)
        S = ((flat.conj()*w) @ flat.T).reshape(3, nb, 3, nb)
        K = K + np.einsum("ijkl,jalb->iakb", C, S).reshape(3*nb, 3*nb)
        M = M + np.kron(np.eye(3), density*(v*w) @ v.T)
        values.append(v)
        gradients.append(G)
    K = (K + K.conj().T)/2
    val, vec = eigh(K, M)
    vec = vec.reshape(3, nb, -1)
    u = np.einsum("iam,ap->mip", vec, np.concatenate(values, 1), optimize=True)
    g = np.einsum("iam,jap->mijp", vec, np.concatenate(gradients, 2),
                  optimize=True)
    return np.sqrt(np.maximum(val, 0)), u, g


def select(result, points, kind):
    """Mode most like a rigid twist or a rigid axial shift, unit normalized."""
    x, y, w = points
    omega, u, g = result
    zero = np.zeros_like(x)
    target = np.array([-y, x, zero] if kind == "twist" else [zero, zero, zero+1])
    norm = np.einsum("mip,p->m", abs(u)**2, w)
    overlap = abs(np.einsum("mip,ip,p->m", u, target, w))**2
    overlap = overlap/norm/np.sum(target**2*w)
    i = np.argmax(overlap)
    assert overlap[i] > 0.8
    s = np.sqrt(norm[i])
    return omega[i], u[i]/s, g[i]/s


def divergence(g):
    return np.einsum("iip->p", g)


def dilatation_ratio(g, w, qz):
    """rms div(u) divided by q times rms displacement."""
    return np.sqrt(np.sum(w*abs(divergence(g))**2))/qz


# Symbolic checks: any torsional field is divergence-free; finite twist
X, Y, Z = sp.symbols("x y z", real=True)
shape = sp.Function("h")(X**2 + Y**2, Z)
assert sp.simplify((sp.diff(-Y*shape, X) + sp.diff(X*shape, Y)).doit()) == 0
phi = sp.Function("phi")(Z)
twisted = sp.Matrix([X*sp.cos(phi) - Y*sp.sin(phi),
                     X*sp.sin(phi) + Y*sp.cos(phi), Z])
assert sp.simplify(twisted.jacobian([X, Y, Z]).det() - 1) == 0
linear = sp.Matrix([X - Y*phi, Y + X*phi, Z])
assert sp.simplify(linear.jacobian([X, Y, Z]).det() - 1 - phi**2) == 0

# Isotropic wire: speed, field, dilatation and the torsional family
iso = cubic(lam + 2*mu, lam, mu)
disk = ring(0, R)
x, y, w = disk
r = np.hypot(x, y)
I_p = np.pi*R**4/2
for q_test in (0.05, 0.5, 1.0):
    om, _, g = select(ritz([(disk, iso, rho)], q_test, R), disk, "twist")
    assert abs(om/q_test/c_t - 1) < 1e-6
    assert dilatation_ratio(g, w, q_test) < 1e-6
wire = ritz([(disk, iso, rho)], q, R)
om_t, u_t, g_t = select(wire, disk, "twist")
chi_t = dilatation_ratio(g_t, w, q)
assert abs(om_t/q/c_t - 1) < 1e-6 and chi_t < 1e-6
u_theta = (-y*u_t[0] + x*u_t[1])/r
assert np.max(abs(abs(u_theta) - r/np.sqrt(I_p))) < 1e-6
assert np.max(abs(x*u_t[0] + y*u_t[1])/r) < 1e-6
all_theta = (-y*wire[1][:, 0] + x*wire[1][:, 1])/r
mean_theta = all_theta.reshape(-1, NR, NT).mean(2)
weight = abs(mean_theta)**2 @ w.reshape(NR, NT).sum(1)
weight = weight/np.einsum("mip,p->m", abs(wire[1])**2, w)
family = np.sort(wire[0][weight > 0.99])
om_second = c_t*np.sqrt(q**2 + (jn_zeros(2, 1)[0]/R)**2)
assert abs(family[0]/(c_t*q) - 1) < 1e-6
# The second branch is not polynomial; this allows for basis truncation
assert abs(family[1]/om_second - 1) < 1e-3
assert wire[0][0] < om_t

# Axial control: long waves must give the thin-rod speed and dilatation
young = mu*(3*lam + 2*mu)/(lam + mu)
poisson = lam/(2*(lam + mu))
q_small = 0.05/R
om, _, g = select(ritz([(disk, iso, rho)], q_small, R), disk, "axial")
assert abs(om/q_small/np.sqrt(young/rho) - 1) < 1e-3
assert abs(dilatation_ratio(g, w, q_small)/(1 - 2*poisson) - 1) < 1e-3
om_a, u_a, g_a = select(wire, disk, "axial")
chi_a = dilatation_ratio(g_a, w, q)


def energy(omega):
    return hbar*omega*1e12/e


def occupation(omega):
    return 1/np.expm1(hbar*omega*1e12/(kB*T))


def amplitude(omega):
    """Thermal absorption amplitude in nm^2, for unit-normalized modes."""
    return 1e18*np.sqrt(hbar*occupation(omega)
                        / (2*rho*1e3*L*1e-9*omega*1e12))


# Hard-wall electron states: ground, first excited, and sin(2 theta)
a, b, c = (jn_zeros(m, 1)[0] for m in range(3))
theta = np.arctan2(y, x)
states = [jv(0, a*r/R), jv(1, b*r/R)*np.sin(theta),
          jv(2, c*r/R)*np.sin(2*theta)]
states = [s/np.sqrt(np.sum(w*s*s)) for s in states]
psi0, psi1, psi2 = states
amp_t, amp_a = amplitude(om_t), amplitude(om_a)
twist_amp = amp_t/np.sqrt(I_p)
elastic = 0.5*mu*1e9*I_p*1e-36*L*1e-9*(2e9*q*twist_amp)**2/2
assert abs(elastic/(occupation(om_t)*energy(om_t)*e/2) - 1) < 1e-6
M_t = max(abs(D*amp_t*np.sum(w*s*divergence(g_t)*p))
          for s in states for p in states)
M_a = abs(D*amp_a*np.sum(w*psi0**2*divergence(g_a)))
assert M_t < 1e-6*M_a

# Valley shear coupling, valley tilted 45 degrees from the wire axis
n = np.array([1, 0, 1])/np.sqrt(2)
strain = (g_t + g_t.transpose(1, 0, 2))/2
shear = Xi_u*amp_t*np.einsum("i,ijp,j->p", n, strain, n)
M_shear = abs(np.sum(w*psi1*shear*psi0))
M_shear_intra = abs(np.sum(w*psi0*shear*psi0))
dipole = 2*np.sqrt(2)*a*b*R/(b*b - a*a)**2
assert abs(abs(np.sum(w*psi1*y*psi0))/dipole - 1) < 1e-8
assert abs(M_shear/(Xi_u*twist_amp*q*dipole/2) - 1) < 1e-6
assert M_shear_intra < 1e-6*M_shear
kinetic = hbar**2/(2*m_e*e)*1e18
gap = kinetic/mass*(b*b - a*a)/R**2
gap_heavy = kinetic/mass_heavy*(b*b - a*a)/R**2

# Uniform rotation of an anisotropic mass about the wire axis, for a valley
# across the wire, using isotropic-mass trial states. The variation of the twist
# along the wire is left out; it can give terms of similar size.
def mixed(xx, yy):
    rr = np.hypot(xx, yy)
    return (a/R)**2/2*jv(2, a*rr/R)*np.sin(2*np.arctan2(yy, xx))


step, x0, y0 = 1e-3, 1.3, 2.1
difference = sum(sx*sy*jv(0, a*np.hypot(x0+sx*step, y0+sy*step)/R)
                 for sx in (-1, 1) for sy in (-1, 1))/(4*step**2)
assert abs(difference/mixed(x0, y0) - 1) < 1e-5
norm0 = 1/np.sqrt(np.sum(w*jv(0, a*r/R)**2))
M_rotation = (2*kinetic*(1/mass_light - 1/mass_heavy)*twist_amp
              * abs(np.sum(w*psi2*norm0*mixed(x, y))))

# Crystal anisotropy
om001, _, g001 = select(ritz([(disk, cubic(C11, C12, C44), rho)], q, R),
                        disk, "twist")
assert abs(om001/q/np.sqrt(C44/rho) - 1) < 1e-6
assert dilatation_ratio(g001, w, q) < 1e-6
axes = np.array([[-1, 1, 0], [0, 0, np.sqrt(2)], [1, 1, 0]])/np.sqrt(2)
om110, _, g110 = select(ritz([(disk, cubic(C11, C12, C44, axes), rho)], q, R),
                        disk, "twist")
chi110 = dilatation_ratio(g110, w, q)
assert chi110 > 1e-3
assert abs(np.sum(w*psi0**2*divergence(g110))) < 1e-8

# Square section of equal area
half = np.sqrt(np.pi)*R/2
box = square(half)
om_sq, _, g_sq = select(ritz([(box, iso, rho)], q, half), box, "twist")
om_sq7, _, _ = select(ritz([(box, iso, rho)], q, half, 7), box, "twist")
assert abs(om_sq7/om_sq - 1) < 1e-3
chi_sq = dilatation_ratio(g_sq, box[2], q)
assert chi_sq > 1e-3
density = (np.cos(np.pi*box[0]/(2*half))*np.cos(np.pi*box[1]/(2*half)))**2
density = density/np.sum(box[2]*density)
assert abs(np.sum(box[2]*density*divergence(g_sq))) < 1e-8

# Oxide-like coating; a rigid twist gives an upper bound for its speed
shell = ring(R, R + coat)
both = tuple(np.concatenate(pair) for pair in zip(disk, shell))
oxide = cubic(lam_ox + 2*mu_ox, lam_ox, mu_ox)
om_ox, _, g_ox = select(ritz([(disk, iso, rho), (shell, oxide, rho_ox)],
                             q, R + coat), both, "twist")
I_shell = np.pi*((R + coat)**4 - R**4)/2
c_bound = np.sqrt((mu*I_p + mu_ox*I_shell)/(rho*I_p + rho_ox*I_shell))
assert om_ox/q <= c_bound*(1 + 1e-8) and om_ox/q > 0.98*c_bound
assert dilatation_ratio(g_ox, both[2], q) < 1e-6
discrete = 1 - np.sin(q*period/2)/(q*period/2)

print(f"Lame constants lambda, mu: {lam:.0f}, {mu:.0f} GPa")
print(f"density: {rho:.1f} g/cm3")
print(f"radius, length, wavelength: {R:.0f}, {L:.0f}, {wavelength:.0f} nm")
print(f"temperature: {T:.0f} K; thermal energy: {kB*T/e:.4f} eV")
print(f"dilatational potential D: {D:.0f} eV; valley shear Xi_u: {Xi_u:.0f} eV")
print(f"electron mass for subbands: {mass:.1f} m_e")
print(f"wavenumber q: {q:.4f} 1/nm; q*R: {q*R:.3f}")
print(f"bulk shear speed from mu and rho: {c_t:.4f} km/s")
print(f"torsional speed from Ritz modes: {om_t/q:.4f} km/s")
print(f"slope hbar*c_t: {energy(c_t):.6f} eV nm = {10*energy(c_t):.5f} eV A")
print(f"torsional phonon energy: {energy(om_t):.6f} eV")
print(f"second torsional energy, formula: {energy(om_second):.6f} eV")
print(f"second torsional energy, Ritz: {energy(family[1]):.6f} eV")
print(f"lowest flexural energy: {energy(wire[0][0]):.6f} eV")
print(f"axial phonon energy: {energy(om_a):.6f} eV")
print(f"torsional phonon occupation: {occupation(om_t):.2f}")
print(f"torsional dilatation ratio (rounding): {chi_t:.1e}")
print(f"axial dilatation ratio: {chi_a:.4f}")
print(f"largest torsional D matrix element (rounding): {M_t:.1e} eV")
print(f"axial D matrix element, ground subband: {M_a:.3e} eV")
print(f"thermal absorption amplitude of the twist: {twist_amp:.3e} rad")
print(f"electron dipole between lowest subbands: {dipole:.4f} nm")
print(f"valley shear, ground to first excited: {M_shear:.3e} eV")
print(f"valley shear within ground (rounding): {M_shear_intra:.1e} eV")
print(f"subband gap at mass {mass:.1f} m_e: {gap:.4f} eV")
print(f"subband gap at mass {mass_heavy:.1f} m_e: {gap_heavy:.4f} eV")
print(f"masses for rotation: {mass_light:.1f}, {mass_heavy:.1f} m_e")
print(f"mass-rotation matrix element, uniform rotation only: {M_rotation:.3e} eV")
print(f"cubic C11, C12, C44: {C11:.0f}, {C12:.0f}, {C44:.0f} GPa")
print(f"[001] wire torsional speed: {om001/q:.4f} km/s")
print(f"[110] wire torsional speed: {om110/q:.4f} km/s")
print(f"[110] wire dilatation ratio: {chi110:.4f}")
print(f"square side of equal area: {2*half:.3f} nm")
print(f"square wire torsional speed: {om_sq/q:.4f} km/s")
print(f"square wire dilatation ratio (finite basis): {chi_sq:.4f}")
print(f"coating thickness: {coat:.0f} nm")
print(f"coating lambda, mu: {lam_ox:.0f}, {mu_ox:.0f} GPa")
print(f"coating density: {rho_ox:.1f} g/cm3")
print(f"coated wire torsional speed: {om_ox/q:.3f} km/s")
print(f"coated wire rigid-twist bound: {c_bound:.3f} km/s")
print(f"lattice period for chain estimate: {period:.1f} nm")
print(f"chain estimate of speed reduction: {100*discrete:.3f} percent")
print("every check passed")
```

Output:

```
Lame constants lambda, mu: 55, 65 GPa
density: 2.3 g/cm3
radius, length, wavelength: 5, 100, 25 nm
temperature: 300 K; thermal energy: 0.0259 eV
dilatational potential D: 9 eV; valley shear Xi_u: 9 eV
electron mass for subbands: 0.3 m_e
wavenumber q: 0.2513 1/nm; q*R: 1.257
bulk shear speed from mu and rho: 5.3161 km/s
torsional speed from Ritz modes: 5.3161 km/s
slope hbar*c_t: 0.003499 eV nm = 0.03499 eV A
torsional phonon energy: 0.000879 eV
second torsional energy, formula: 0.003700 eV
second torsional energy, Ritz: 0.003700 eV
lowest flexural energy: 0.000575 eV
axial phonon energy: 0.001338 eV
torsional phonon occupation: 28.90
torsional dilatation ratio (rounding): 1.2e-14
axial dilatation ratio: 0.3538
largest torsional D matrix element (rounding): 2.2e-18 eV
axial D matrix element, ground subband: 1.289e-04 eV
thermal absorption amplitude of the twist: 7.107e-05 rad
electron dipole between lowest subbands: 1.6456 nm
valley shear, ground to first excited: 1.323e-04 eV
valley shear within ground (rounding): 1.1e-17 eV
subband gap at mass 0.3 m_e: 0.0452 eV
subband gap at mass 0.9 m_e: 0.0151 eV
masses for rotation: 0.2, 0.9 m_e
mass-rotation matrix element, uniform rotation only: 7.145e-07 eV
cubic C11, C12, C44: 166, 64, 80 GPa
[001] wire torsional speed: 5.8977 km/s
[110] wire torsional speed: 5.2261 km/s
[110] wire dilatation ratio: 0.0364
square side of equal area: 8.862 nm
square wire torsional speed: 4.8794 km/s
square wire dilatation ratio (finite basis): 0.0215
coating thickness: 1 nm
coating lambda, mu: 15, 30 GPa
coating density: 2.2 g/cm3
coated wire torsional speed: 4.554 km/s
coated wire rigid-twist bound: 4.566 km/s
lattice period for chain estimate: 0.4 nm
chain estimate of speed reduction: 0.042 percent
every check passed
```
